Evjen's fractional charges and the Madelung constant of rock salt

**Question**

I am trying to calculate the Madelung constant of rock salt by adding up the ions in growing cubes around a positive ion. Counting every ion in full, I get 2.134, 1.517 and 1.913 for the first three cubes, which does not look like convergence.

I have been told to use Evjen's method: count an ion on a face of the cube as one half, on an edge as one quarter and at a corner as one eighth. What do the first two cubes give then? And why does it help? "The cube becomes neutral" sounds plausible, but is neutrality enough, and how do I know that the limit is the right number?

My practical aim is to surround a site with point charges. If neighbouring ions are 0.25 nm apart, how big must the cube be to get the potential at its centre to within 1 mV?

**Answer**

Take the nearest-neighbour distance d as the unit of length. The ions sit at integer points (i, j, k) with charge (−1)^(i+j+k) in units of e, so the ion at the origin is positive. Potentials are in units of e/(4πε₀d). The Madelung constant M is minus the potential at the origin due to all the other ions, with the zero of potential chosen so that the average over the crystal vanishes. That choice matters below. For a cube of half-edge n, with q the weighted charges,

M_n = −Σ′ q/r,

where the prime leaves out the ion at the origin.

**The first two cubes**

For n = 1 all 26 neighbours lie on the surface. There are 6 negative face ions at distance 1, 12 positive edge ions at √2 and 8 negative corner ions at √3:

M_1 = 6·(1/2)/1 − 12·(1/4)/√2 + 8·(1/8)/√3
= 3.00000 − 2.12132 + 0.57735 = 1.456.

For n = 2 those same ions are inside the cube and count in full:

6.00000 − 8.48528 + 4.61880 = 2.13352.

The new surface has six classes of ions:

(2,0,0): 6 positive, weight 1/2, giving −1.50000
(2,1,0): 24 negative, weight 1/2, giving +5.36656
(2,1,1): 24 positive, weight 1/2, giving −4.89898
(2,2,0): 12 positive, weight 1/4, giving −1.06066
(2,2,1): 24 negative, weight 1/4, giving +2.00000
(2,2,2): 8 positive, weight 1/8, giving −0.28868

These add up to −0.38176, so M_2 = 2.13352 − 0.38176 = 1.752. An independent Ewald sum gives M = 1.7476. The second cube is therefore high by 0.0042, or 0.24 % of M.

**What the fractions mean**

Look at one line of charges first. Take the triple (−1/2, +1, −1/2) and place copies of it with centres two units apart. Where two copies meet, the halves add up to −1, and the result is the alternating line. A finite row of triples ends in half charges.

The cube is the product of three such lines, because both the sign (−1)^(i+j+k) and the weight factorise. An Evjen cube of half-edge n is thus built from n³ identical cells of edge 2, each of them a copy of the n = 1 cube, with all charges reversed when n is even. An ion on the surface has a fractional charge because its remaining shares belong to cells that have not been included.

The cell centres have coordinates −n+1, −n+3, …, n−1. All three coordinates have the parity of n−1, so the central ion of each cell has charge (−1)^(n−1): positive for odd n, negative for even n. Continuing the same pattern of cells outwards fills the whole crystal. The error of M_n is the potential at the origin of the cells left out.

**The multipoles of a cell**

Because the charge factorises, so do the moments. For a positive-centred cell, measured from its centre,

Σ q xᵃyᵇzᶜ = m_a m_b m_c.

Here m_a is the a-th moment of the triple (−1/2, +1, −1/2) at positions −1, 0, 1:

m_0 = −1/2 + 1 − 1/2 = 0,
m_a = 0 for odd a, by symmetry,
m_2 = −1/2 − 1/2 = −1.

A nonzero product needs a, b and c all even and at least 2. Every moment through order five therefore vanishes. The first survivor has order six:

Σ q x²y²z² = (−1)³ = −1.

Now expand the potential of the cell at a distant point R. The Taylor series of 1/|R − s| in the ion position s has coefficients (−1)^(a+b+c)/(a! b! c!). The leading term has a = b = c = 2 and coefficient 1/(2·2·2) = 1/8:

φ_cell(R) ≈ −(1/8) D(1/R), with D = ∂²/∂x² ∂²/∂y² ∂²/∂z².

Six derivatives of 1/R give a function falling as R⁻⁷. Summing the ions of one cell directly gives −8.789×10⁻⁹ at 20 d along the x axis and −6.866×10⁻¹¹ at 40 d. The ratio is 128.00 = 2⁷, as it should be.

The number of cells between R and R + dR grows as R² dR, so the sum over missing cells behaves like the integral of R²·R⁻⁷. It converges absolutely: the sum of the magnitudes beyond distance n is of order n⁻⁴, which bounds the error. The signed sum depends on the shape of the boundary; it is worked out for the cube below.

Note where the multipole argument is applied. The low moments of the whole cube vanish too, but a multipole expansion of the cube about its centre cannot give the potential at that centre. It is the distant, missing cells that may be expanded.

**The size and sign of the error**

Write φ_out for the potential at the origin of the missing cells. Since M = −(potential of the cube + φ_out) = M_n − φ_out,

M_n − M = φ_out.

(This assumes that the complete sum of cells gives M, which is shown in the next section.)

For large n, D(1/R) varies little across one distant cell, so the sum over cells can be replaced by an integral divided by the cell volume, 8. Including the sign of the central ions,

φ_out ≈ (−1)^(n−1) · (−1/8) · (1/8) ∫ D(1/r) d³r,

taken over the space outside the cube. Substituting r = n u gives a factor n⁻⁷ from D(1/r) and n³ from the volume. With J the same integral outside the cube |x|, |y|, |z| ≤ 1,

M_n − M ≈ (−1)ⁿ J/(64 n⁴).

To find J, write D(1/r) = ∂G/∂x with G = ∂/∂x ∂²/∂y² ∂²/∂z² (1/r), and use the divergence theorem. The surface at infinity contributes nothing, since G falls as r⁻⁶. On the face x = 1 the normal pointing out of the integration region is −x, which gives −∫∫ G(1,y,z) dy dz. The face x = −1 gives the same amount, because G is odd in x and the normal is reversed. Hence

J = −2 ∫∫ G(1,y,z) dy dz, with y and z from −1 to 1.

Integrating over y and z removes one derivative in each and leaves T = ∂/∂x ∂/∂y ∂/∂z (1/r) at the corners of the face. T is odd in y and in z, so the four corner terms are equal after their signs are included:

J = −2 · 4 T(1,1,1) = −8 T(1,1,1).

The derivatives, taken one at a time, are

∂/∂x (1/r) = −x/r³,
∂/∂y (−x/r³) = 3xy/r⁵,
∂/∂z (3xy/r⁵) = −15xyz/r⁷.

At the corner r = √3 and r⁷ = 27√3, so J = 120/(27√3) = 2.566. Finally,

M_n − M ≈ (−1)ⁿ · 120/(64·27√3 n⁴) = (−1)ⁿ · 5/(72√3 n⁴) = (−1)ⁿ · 0.0401/n⁴.

The alternation comes from the central ions of the cells changing sign with n. The computed values of (−1)ⁿ n⁴ (M_n − M) are 0.292, 0.067, 0.042 and 0.040 for n = 1 to 4, and 0.0401 for n = 10. The formula is a large-n law: it fails badly for the first cube and underestimates the error of the second, but is good from about n = 4.

**Why the limit is the right number**

Fast convergence does not by itself prove convergence to M. Since the sum over cells converges absolutely, the infinite sum gives a periodic potential. Any two periodic potentials of the same charges differ by a function that satisfies Laplace's equation everywhere and is bounded, which must be a constant. So the one thing that can be wrong is a constant, the mean potential φ̄.

The average of the summed potential over one repeat volume V equals the integral of a single cell's potential over all space, divided by V. To do this integral, take a large ball of radius B around the cell. For a unit charge at distance s from the centre, ∫ d³r/|r − s| is the potential at s of a ball of unit charge density. The charge inside radius s contributes (4π/3)s³/s, and the shells outside contribute ∫ 4πr dr from s to B:

4πs²/3 + 2π(B² − s²) = 2πB² − 2πs²/3.

Multiply by q and sum over the cell. Neutrality removes the B² term, and the region outside the ball contributes nothing as B → ∞ because the cell potential falls so fast. What remains is

φ̄ = −(2π/3V) Σ q s².

In rock salt all second moments of the cell vanish, so φ̄ = 0 and the limit is M. This is also the value that symmetry requires: moving the crystal by d reverses every charge, so the potentials at positive and negative sites are equal and opposite when the mean is zero.

**Neutrality is not enough**

Caesium chloride shows this. Use the cubic edge a as the length unit, and take a cell with a positive ion at the centre and −1/8 at each of the eight corners (±1/2, ±1/2, ±1/2). It is neutral, and its odd moments vanish by inversion. Its second moments are equal along x, y and z, so their contribution to the distant potential is proportional to ∇²(1/R), which is zero for R ≠ 0. The first surviving terms are of order four and fall as R⁻⁵, so the sum over cells converges absolutely and the formula for φ̄ applies, with V = 1. From far away the cell looks harmless. Yet

Σ q s² = −8·(1/8)·(3/4) = −0.75, so φ̄ = −(2π/3)(−0.75) = +π/2.

The Madelung constant referred to a is 2.0354. Cubes built from these cells, which end in negative ions, should instead approach 2.0354 − 1.5708 = 0.4646. Cubes ending in positive ions are built from negative-centred cells and should approach 2.0354 + 1.5708 = 3.6062. Direct sums at half-edges 20.5 a and 20 a give 0.4648 and 3.6059. Both sequences converge, to two wrong answers whose average is right.

So a condition that guarantees the right limit is that the cell have no charge, no dipole and no second moments, including Σ q s², which does not show in its distant field. The cell potential then falls at least as R⁻⁴, the sum over cells converges absolutely, and φ̄ = 0.

**What happened to your full-charge cubes**

Counting surface ions in full adds an extra (−1)ⁿ/2 to each end of each line. Multiplying out three lines, the cube gains extra charges on faces, edges and corners. The term in which all three lines supply their extra end charge puts [(−1)ⁿ/2]³ = (−1)ⁿ/8 on each corner, a total of (−1)ⁿ at distance √3 n. A corner ion gains 7/8 of its charge in all; the other 6/8 belongs to the edge terms (two extra ends times one Evjen line) and the face terms (one extra end times two Evjen lines), where it forms the half-weight ends of those lines.

The extra face and edge charges still alternate along lines with half-weight ends, so neighbouring contributions cancel. Such a line is a row of n triples. A triple centred at c, acting on a smooth function f, gives f(c) − [f(c−1) + f(c+1)]/2 ≈ −f″(c)/2 up to an overall sign. Two derivatives of 1/r at distance of order n cost two powers of 1/n, and the n triples give one back. Each such line therefore costs one more power of 1/n, which makes the edge terms of order n⁻² and the face terms of order n⁻³. The corners dominate:

(full-charge value) − M ≈ −(−1)ⁿ/(√3 n).

At n = 20 this predicts −0.029; the direct sum gives 1.7194 − 1.7476 = −0.028. Your numbers do converge to M, but as 1/n instead of 1/n⁴.

**Your 0.25 nm lattice**

For charges ±e and d = 0.25 nm, the potential unit e/(4πε₀d) is 5.760 V. The potential at the positive site is

−1.74756 × 5.760 V = −10.066 V.

The errors of the Evjen cubes, relative to this value, are:

n = 1 (27 ions): +1679 mV
n = 2 (125 ions): −24 mV
n = 3 (343 ions): +3.0 mV
n = 4 (729 ions): −0.90 mV
n = 6 (2197 ions): −0.18 mV

The ion counts include the central one. You need n = 4 for 1 mV. The large-n formula agrees: 0.0401/4⁴ × 5760 mV = 0.90 mV.

This accuracy refers to the central site. If your embedded region covers several sites, check the potential at each of them, since some lie closer to the boundary. It is also the accuracy of the lattice sum alone: the model has rigid point ions, and leaves out their polarisation, their overlap and short-range repulsion. The lattice sums, the cell expansion and both limits for caesium chloride are checked numerically in the numerical check.

Computed values

```
Cube n=1: class, number, charge, weight, contribution to M_n
  (1, 1, 1)   8 -1 0.125 +0.57735
  (1, 1, 0)  12 +1 0.250 -2.12132
  (1, 0, 0)   6 -1 0.500 +3.00000
Cube n=2: class, number, charge, weight, contribution to M_n
  (2, 2, 2)   8 +1 0.125 -0.28868
  (2, 2, 1)  24 -1 0.250 +2.00000
  (2, 2, 0)  12 +1 0.250 -1.06066
  (2, 1, 1)  24 +1 0.500 -4.89898
  (2, 1, 0)  24 -1 0.500 +5.36656
  (2, 0, 0)   6 +1 0.500 -1.50000
  (1, 1, 1)   8 -1 1.000 +4.61880
  (1, 1, 0)  12 +1 1.000 -8.48528
  (1, 0, 0)   6 -1 1.000 +6.00000
Ewald Madelung constant of rock salt M = 1.74756459
n, M_n, M_n - M, (-1)^n n^4 (M_n - M), M_n with full surface charges
   1 1.4560299 -2.92e-01 0.29153 2.13352
   2 1.7517691 +4.20e-03 0.06727 1.51665
   3 1.7470416 -5.23e-04 0.04237 1.91250
   4 1.7477211 +1.57e-04 0.04007 1.61927
   5 1.7475005 -6.41e-05 0.04006 1.85254
   6 1.7475955 +3.09e-05 0.04008 1.65874
  10 1.7475686 +4.01e-06 0.04009 1.69258
  20 1.7475648 +2.51e-07 0.04009 1.71940
Predicted limit of scaled error 5/(72 sqrt3) = 0.04009
Exterior integral J = 2.56600 (units d^-4)
Cell potential on x axis at 20 d = -8.7888e-09 e/(4 pi eps0 d)
Cell potential on x axis at 40 d = -6.8664e-11 e/(4 pi eps0 d)
Ratio of these two potentials = 128.00
CsCl Madelung constant per cube edge a = 2.03536
CsCl positive-centred cell sum(q r^2) = -0.750 e a^2
CsCl mean potential = 1.57080 e/(4 pi eps0 a)
CsCl cube, half-edge 20.5 a, opposite-ion surface: 0.4648
CsCl cube, half-edge 20 a, same-ion surface: 3.6059
Average of the two CsCl cubes: 2.0354
Model distance d = 0.25 nm
Potential unit e/(4 pi eps0 d) = 5.7599 V
Ewald potential at positive site = -10.0657 V
Cube n=1: 27 ions, potential -8.3865 V, error +1679.198 mV
Cube n=2: 125 ions, potential -10.0899 V, error -24.218 mV
Cube n=3: 343 ions, potential -10.0627 V, error +3.013 mV
Cube n=4: 729 ions, potential -10.0666 V, error -0.902 mV
Cube n=6: 2197 ions, potential -10.0659 V, error -0.178 mV
```
